# Counting re-emissions before a charged oxide trap falls silent: verification in Python

```python
"""
Result under test: a charged trap state C re-emits (to neutral N) at rate
e_rate or enters a silent state M at rate m_rate; N only recaptures, at c_rate.
The number K of re-emissions before silence has mean e_rate/m_rate and the
geometric law P(K=n) = p**n (1-p), with p = e_rate/(e_rate+m_rate).
Bursts start in C; M has the same charge as C. Rates are in 1/s, times in s.
"""
import numpy as np
from scipy.constants import e as q_e, k as k_B, epsilon_0, pi
from scipy.integrate import quad
from scipy.linalg import expm

e_rate, m_rate, c_rate = 200.0, 4.0, 100.0
return_rate = 0.5          # M back to C
leak_rate = 0.2            # neglected direct exit from N to silence
sample_step = 1e-4
gap_cut = 0.05             # charged intervals longer than this split bursts
rng = np.random.default_rng(12345)

p = e_rate / (e_rate + m_rate)
mean_formula = e_rate / m_rate
std_formula = np.sqrt(mean_formula * (1 + mean_formula))
duration_formula = 1 / m_rate + e_rate / (m_rate * c_rate)


def mean_times(c, leak, start):
    """Mean total times in (C, N) before silence, from the generator."""
    generator = np.array([[-(e_rate + m_rate), e_rate], [c, -(c + leak)]])
    return np.linalg.solve(-generator.T, np.array(start, float))


# Branching chance from the density of the first event
p_quad = quad(lambda t: e_rate * np.exp(-(e_rate + m_rate) * t), 0, 0.2)[0]
assert abs(p_quad - p) < 1e-8

# Mean count from occupation times: any capture rate, either starting state
for c_test in (1.0, c_rate, 1e4):
    for start in ([1, 0], [0, 1]):
        count = e_rate * mean_times(c_test, 0.0, start)[0]
        assert abs(count - mean_formula) < 1e-7
time_C, time_N = mean_times(c_rate, 0.0, [1, 0])
assert abs(time_C - 1 / m_rate) < 1e-10
assert abs(time_C + time_N - duration_formula) < 1e-10

# Count-resolved master equation: state 2n is (C, n), state 2n+1 is (N, n)
n_max = 400
counted = np.zeros((2 * n_max, 2 * n_max))
for n in range(n_max):
    counted[2 * n, 2 * n] = -(e_rate + m_rate)
    counted[2 * n + 1, 2 * n + 1] = -c_rate
    counted[2 * n + 1, 2 * n] = c_rate
    if n + 1 < n_max:
        counted[2 * n, 2 * n + 3] = e_rate
initial = np.zeros(2 * n_max)
initial[0] = 1.0
pmf = m_rate * np.linalg.solve(-counted.T, initial)[0::2]
assert np.max(np.abs(pmf - p ** np.arange(n_max) * (1 - p))) < 1e-12
median = int(np.argmax(np.cumsum(pmf) >= 0.5))
tail_100 = 1 - pmf[:100].sum()

# Simulation with two competing clocks, no use of the branching formula
n_bursts = 200000
K = np.zeros(n_bursts)
duration = np.zeros(n_bursts)
active = np.arange(n_bursts)
emit_dwell_sum, silent_dwell_sum = 0.0, 0.0
while active.size:
    t_emit = rng.exponential(1 / e_rate, active.size)
    t_silent = rng.exponential(1 / m_rate, active.size)
    emits = t_emit < t_silent
    dwell = np.minimum(t_emit, t_silent)
    duration[active] += dwell
    emit_dwell_sum += dwell[emits].sum()
    silent_dwell_sum += dwell[~emits].sum()
    active = active[emits]
    K[active] += 1
    duration[active] += rng.exponential(1 / c_rate, active.size)
error_K = K.std() / np.sqrt(n_bursts)
visible = K[K > 0]
dwell_emit = emit_dwell_sum / K.sum()
dwell_silent = silent_dwell_sum / n_bursts
dwell_formula = 1 / (e_rate + m_rate)
assert abs(K.mean() - mean_formula) < 5 * error_K
assert abs(K.std() / std_formula - 1) < 0.02
assert abs(visible.mean() - (1 + mean_formula)) < 5 * error_K
assert abs(duration.mean() - duration_formula) < (
    5 * duration.std() / np.sqrt(n_bursts))
assert abs(dwell_emit / dwell_formula - 1) < 0.002
assert abs(dwell_silent / dwell_formula - 1) < 0.012

# Neglected effect: direct exit from the neutral state
mean_leak = e_rate * mean_times(c_rate, leak_rate, [1, 0])[0]
leak_formula = e_rate / (
    m_rate + e_rate * leak_rate / (c_rate + leak_rate))
assert abs(mean_leak - leak_formula) < 1e-8


# Neglected effect: finite sampling step
def sampled_count(step):
    """Mean number of C-to-N changes seen between successive samples."""
    active_part = np.array([[-(e_rate + m_rate), e_rate], [c_rate, -c_rate]])
    hop = expm(active_part * step)
    visits = np.linalg.solve((np.eye(2) - hop).T, np.array([1.0, 0.0]))
    return visits[0] * hop[0, 1]


mean_sampled = sampled_count(sample_step)
# Slight overestimate: the exact first-order loss is (e_rate + c_rate) * step / 2
first_order_loss = (e_rate + m_rate + c_rate) * sample_step / 2
assert abs(sampled_count(1e-7) - mean_formula) < 0.01
assert abs(mean_sampled - mean_formula * (1 - first_order_loss)) < 0.05

# Neglected effect: bursts told apart by a cut on the charged intervals
charged_part = np.array([[-(e_rate + m_rate), m_rate],
                         [return_rate, -return_rate]])
long_chance = expm(charged_part * gap_cut)[0].sum()
n_intervals = 2000000
interval = np.zeros(n_intervals)
active = np.arange(n_intervals)
while active.size:
    t_emit = rng.exponential(1 / e_rate, active.size)
    t_silent = rng.exponential(1 / m_rate, active.size)
    interval[active] += np.minimum(t_emit, t_silent)
    active = active[t_silent < t_emit]
    interval[active] += rng.exponential(1 / return_rate, active.size)
long_fraction = np.mean(interval > gap_cut)
assert abs(long_fraction - long_chance) < (
    5 * np.sqrt(long_chance / n_intervals))
mean_cut = 1 / long_chance

# Neglected effect: temperature, for a rough difference of barriers
T_ref, T_hot, barrier_gap = 300.0, 398.0, 0.2


def mean_at(T):
    """Mean count when the silence barrier exceeds the emission barrier."""
    shift = barrier_gap * q_e / k_B * (1 / T - 1 / T_ref)
    return mean_formula * np.exp(shift)


slope = -barrier_gap * q_e / (k_B * T_ref ** 2)
slope_numeric = (mean_at(T_ref + 0.01) - mean_at(T_ref - 0.01)) / (
    0.02 * mean_formula)
assert abs(slope_numeric / slope - 1) < 1e-5

# Neglected effects: level shifts given wholly to the emission barrier
thermal_eV = k_B * T_ref / q_e
depth_nm, field_drift, distance_nm, eps_oxide = 1.0, 0.01, 10.0, 3.9
field_shift = depth_nm * 1e-9 * field_drift * 1e8
mean_field = mean_formula * np.exp(-field_shift / thermal_eV)
coulomb = q_e / (4 * pi * epsilon_0 * eps_oxide * 1e-9)
# Oxide filling all space, potential against a distant point; the shift
# against the silicon band edge next to the trap is far smaller
bare_shift = coulomb / distance_nm
image_shift = coulomb * (
    1 / distance_nm - 1 / np.hypot(distance_nm, 2 * depth_nm))
mean_bare = mean_formula * np.exp(bare_shift / thermal_eV)
mean_image = mean_formula * np.exp(image_shift / thermal_eV)

print(f"re-emission rate e: {e_rate:.0f} 1/s")
print(f"silence rate m: {m_rate:.0f} 1/s")
print(f"recapture rate c: {c_rate:.0f} 1/s")
print(f"return rate from silence: {return_rate:.1f} 1/s")
print(f"chance of re-emission p: {p:.5f}")
print(f"chance of silence 1-p: {1 - p:.5f}")
print(f"mean re-emissions, formula: {mean_formula:.3f}")
print(f"mean re-emissions, generator: {e_rate * time_C:.3f}")
print(f"simulated bursts: {n_bursts}")
print(f"mean re-emissions, simulation: {K.mean():.2f}")
print(f"standard error of that mean: {error_K:.2f}")
print(f"standard deviation of K, formula: {std_formula:.2f}")
print(f"standard deviation of K, simulation: {K.std():.2f}")
print(f"median of K: {median}")
print(f"chance of K = 0: {pmf[0]:.5f}")
print(f"chance of K >= 100: {tail_100:.4f}")
print(f"mean of K over K > 0, formula: {1 + mean_formula:.2f}")
print(f"mean of K over K > 0, simulation: {visible.mean():.2f}")
print(f"mean charged dwell, formula: {1e3 * dwell_formula:.3f} ms")
print(f"dwell ending in re-emission, sim.: {1e3 * dwell_emit:.3f} ms")
print(f"dwell ending in silence, sim.: {1e3 * dwell_silent:.3f} ms")
print(f"mean charged time in burst: {time_C:.3f} s")
print(f"mean neutral time in burst: {time_N:.3f} s")
print(f"mean burst duration: {duration_formula:.3f} s")
print(f"mean burst duration, simulation: {duration.mean():.3f} s")
print(f"mean silent stay: {1 / return_rate:.1f} s")
print(f"neutral leak rate w: {leak_rate:.1f} 1/s")
print(f"mean K with neutral leak: {mean_leak:.2f}")
print(f"sampling step: {1e3 * sample_step:.1f} ms")
print(f"mean K seen by sampling: {mean_sampled:.2f}")
print(f"sampling loss, slight overestimate: {100 * first_order_loss:.2f} %")
print(f"cut on charged intervals: {1e3 * gap_cut:.0f} ms")
print(f"chance S of interval above cut: {long_chance:.5f}")
print(f"same chance, simulation: {long_fraction:.5f}")
print(f"mean visible K with cut, 1/S: {mean_cut:.2f}")
print(f"reference temperature: {T_ref:.0f} K")
print(f"thermal energy kT: {thermal_eV:.5f} eV")
print(f"barrier difference: {barrier_gap:.1f} eV")
print(f"relative change of mean K: {100 * slope:.2f} % per K")
print(f"hot temperature: {T_hot:.0f} K")
print(f"mean K at hot temperature: {mean_at(T_hot):.2f}")
print(f"trap depth: {depth_nm:.1f} nm")
print(f"oxide field drift: {field_drift:.2f} MV/cm")
print(f"level shift from field drift: {field_shift:.5f} eV")
print(f"mean K after field drift: {mean_field:.2f}")
print(f"distance of second trap: {distance_nm:.0f} nm")
print(f"relative permittivity of oxide: {eps_oxide:.1f}")
print(f"second-trap potential, oxide in all space: {bare_shift:.5f} eV")
print(f"mean K if all of it changed the barrier: {mean_bare:.1f}")
print(f"second-trap shift, conducting channel: {image_shift:.6f} eV")
print(f"mean K, second trap and channel: {mean_image:.2f}")
print("done: every assertion held")
```

It prints:

```
re-emission rate e: 200 1/s
silence rate m: 4 1/s
recapture rate c: 100 1/s
return rate from silence: 0.5 1/s
chance of re-emission p: 0.98039
chance of silence 1-p: 0.01961
mean re-emissions, formula: 50.000
mean re-emissions, generator: 50.000
simulated bursts: 200000
mean re-emissions, simulation: 50.09
standard error of that mean: 0.11
standard deviation of K, formula: 50.50
standard deviation of K, simulation: 50.71
median of K: 35
chance of K = 0: 0.01961
chance of K >= 100: 0.1380
mean of K over K > 0, formula: 51.00
mean of K over K > 0, simulation: 51.07
mean charged dwell, formula: 4.902 ms
dwell ending in re-emission, sim.: 4.904 ms
dwell ending in silence, sim.: 4.902 ms
mean charged time in burst: 0.250 s
mean neutral time in burst: 0.500 s
mean burst duration: 0.750 s
mean burst duration, simulation: 0.751 s
mean silent stay: 2.0 s
neutral leak rate w: 0.2 1/s
mean K with neutral leak: 45.46
sampling step: 0.1 ms
mean K seen by sampling: 49.26
sampling loss, slight overestimate: 1.52 %
cut on charged intervals: 50 ms
chance S of interval above cut: 0.01926
same chance, simulation: 0.01933
mean visible K with cut, 1/S: 51.92
reference temperature: 300 K
thermal energy kT: 0.02585 eV
barrier difference: 0.2 eV
relative change of mean K: -2.58 % per K
hot temperature: 398 K
mean K at hot temperature: 7.44
trap depth: 1.0 nm
oxide field drift: 0.01 MV/cm
level shift from field drift: 0.00100 eV
mean K after field drift: 48.10
distance of second trap: 10 nm
relative permittivity of oxide: 3.9
second-trap potential, oxide in all space: 0.03692 eV
mean K if all of it changed the barrier: 208.6
second-trap shift, conducting channel: 0.000717 eV
mean K, second trap and channel: 51.41
done: every assertion held
```
